# Interlayer exchange from spin-dependent reflection and stationary spanning vectors: a numerical check

```python
"""
Interlayer exchange from spin-dependent reflection.
Result under test, one round trip at large spacer thickness D = N*d:
  J = -sum_alpha hbar*v/(2 pi^2 D^2 sqrt|det H|) * X/sinh(X)
        * Re[exp(i pi sigma/4) * dr_A * dr_B * exp(i q D)]
J = (Omega_antiparallel - Omega_parallel)/(2*area); J > 0 favours parallel.
q: stationary spanning vector of the spacer Fermi surface; H: Hessian of q
in the in-plane wave vector; sigma: positive minus negative eigenvalues;
v: normal Fermi velocity; dr = (r_up - r_down)/2; X = 2 pi kB T D/(hbar v).
Spacer band: E = -2 t cos(kz d) - 2 tp [cos(kx a) + cos(ky a)].
Energies are in eV unless a name says otherwise.
"""
import numpy as np
from scipy.constants import e as charge, hbar, k as k_boltzmann
from scipy.optimize import brentq, minimize_scalar

t, tp, E_F = 1.0, 0.2, 0.6
d, a = 0.2e-9, 0.3e-9
V_MAGNET = (-0.2, 0.4)          # potentials for spin up, spin down
kB_eV = k_boltzmann / charge


def bloch_factor(c):
    """exp(i kappa) for cos(kappa)=c, decaying for energies above the axis."""
    return c + 1j * np.sqrt(1 - c * c + 0j)


def reflection(phase, lam):
    """Reflection amplitude; lam = psi(first magnet plane)/psi(last spacer)."""
    return (phase - lam) / (lam * phase - 1)


# ---------- 1. Reflection formula against diagonalization of finite stacks
def slab_ratio(energy, potential, planes):
    g = 0.0
    for _ in range(planes):
        g = 1 / (energy - potential - t**2 * g)
    return -t * g


V_A, V_B, L_A, L_B, kT = (-0.3, 0.5), (0.1, 0.9), 3, 4, 0.05


def omega_diagonalized(N, theta):
    n = L_A + N + L_B
    H = np.kron(np.eye(2), -t * (np.eye(n, k=1) + np.eye(n, k=-1)))
    in_A = np.diag((np.arange(n) < L_A).astype(float))
    in_B = np.diag((np.arange(n) >= L_A + N).astype(float))
    mean, half = sum(V_B) / 2, (V_B[0] - V_B[1]) / 2
    spin_B = np.array([[mean + half * np.cos(theta), half * np.sin(theta)],
                       [half * np.sin(theta), mean - half * np.cos(theta)]])
    H += np.kron(np.diag(V_A), in_A) + np.kron(spin_B, in_B)
    levels = np.linalg.eigvalsh(H)
    return -kT * np.sum(np.logaddexp(0, -(levels - E_F) / kT))


def omega_reflection(N, theta):
    energy = E_F + 1j * np.pi * kT * (2 * np.arange(400) + 1)
    phase = bloch_factor(-energy / (2 * t))
    au, ad = [reflection(phase, slab_ratio(energy, V, L_A)) for V in V_A]
    bu, bd = [reflection(phase, slab_ratio(energy, V, L_B)) for V in V_B]
    trace = ((au * bu + ad * bd) * np.cos(theta / 2)**2
             + (au * bd + ad * bu) * np.sin(theta / 2)**2)
    z = phase**(2 * N)
    return -2 * kT * np.sum(np.log(np.abs(1 - z * trace
                                          + z**2 * au * ad * bu * bd)))


stack_rows = []
for theta in (np.pi / 3, np.pi):
    direct = omega_diagonalized(7, theta) - omega_diagonalized(7, 0)
    formula = omega_reflection(7, theta) - omega_reflection(7, 0)
    assert abs(direct - formula) < 1e-9
    assert abs(direct) > 1e-6
    stack_rows.append((np.degrees(theta), direct, formula))

# Cosine law for a thick spacer at kT = 0.05 eV, where thermal damping of the
# longer paths lets one round trip dominate; thickness alone is not enough.
J_chain, departure = [], []
for N in range(24, 30):
    base = omega_diagonalized(N, 0)
    J_chain.append((omega_diagonalized(N, np.pi) - base) / 2)
    departure.append(omega_diagonalized(N, np.pi / 3) - base - J_chain[-1] / 2)
cosine_error = np.max(np.abs(departure)) / np.max(np.abs(J_chain))
assert cosine_error < 0.05

# Semi-infinite magnet: long recursion against the closed form.
energy = 0.6 + 0.05j
kap = np.arccos(-energy / (2 * t))
kap_m = np.arccos(-(energy - 0.4) / (2 * t))
closed = np.sin((kap - kap_m) / 2) / np.sin((kap + kap_m) / 2)
assert abs(reflection(np.exp(1j * kap), slab_ratio(energy, 0.4, 2000))
           - closed) < 1e-10


# ---------- 2. Stationary spanning vector <=> antiparallel velocities
def skew_band(kx, kz):
    return -np.cos(kz) - 0.3 * np.cos(kx + kz) - 0.2 * np.cos(kx - 0.4)


def skew_ends(kx, level=0.2):
    shift = np.arctan2(0.3 * np.sin(kx), 1 + 0.3 * np.cos(kx))
    f = lambda kz: skew_band(kx, kz) - level
    return (brentq(f, -shift, np.pi - shift, xtol=1e-14),
            brentq(f, -np.pi - shift, -shift, xtol=1e-14))


def skew_q(kx, level=0.2):
    right, left = skew_ends(kx, level)
    return right - left


def skew_velocities(kx):
    h = 1e-5
    return [np.array([skew_band(kx + h, kz) - skew_band(kx - h, kz),
                      skew_band(kx, kz + h) - skew_band(kx, kz - h)]) / (2 * h)
            for kz in skew_ends(kx)]


def sine_between(u, w):
    return (u[0] * w[1] - u[1] * w[0]) / np.linalg.norm(u) / np.linalg.norm(w)


scan = np.linspace(-np.pi, np.pi, 201)
guess = scan[np.argmin([skew_q(x) for x in scan])]
kx_stat = minimize_scalar(skew_q, bounds=(guess - 0.05, guess + 0.05),
                          method="bounded", options={"xatol": 1e-10}).x
v_right, v_left = skew_velocities(kx_stat)
sine_stationary = sine_between(v_right, v_left)
sine_elsewhere = sine_between(*skew_velocities(kx_stat + 0.7))
assert abs(sine_stationary) < 1e-5 and v_right @ v_left < 0
assert abs(sine_elsewhere) > 1e-2
slope = (skew_q(kx_stat, 0.2001) - skew_q(kx_stat, 0.1999)) / 2e-4
assert abs(slope - (1 / v_right[1] - 1 / v_left[1])) < 1e-5


# ---------- 3. Coupling by integration over zone and imaginary energy
def coupling(N, V=V_MAGNET, T=0.0, refine=1):
    """Return (all round trips, one round trip), in microjoule per m^2."""
    # The grid grows with N so that several round trips stay resolved.
    m = int(refine * (0.6 * N + 24))
    cosx = np.cos((np.arange(m) + 0.5) * np.pi / m)
    i, j = np.triu_indices(m)           # kx <-> ky symmetry
    zone_weight = np.where(i == j, 1.0, 2.0) / m**2
    E_par = -2 * tp * (cosx[i] + cosx[j])
    if T > 0:
        y = np.pi * kB_eV * T * (2 * np.arange(60) + 1)
        weight = np.full(60, 2 * np.pi * kB_eV * T)
    else:
        u, w = np.polynomial.legendre.leggauss(40 * refine)
        u, w = (u + 1) / 2, w / 2
        y, weight = t / N * u / (1 - u), t / N * w / (1 - u)**2
    c = (E_par[:, None] - E_F - 1j * y[None, :]) / (2 * t)
    phase = bloch_factor(c)
    up, down = [reflection(phase, bloch_factor(c + v / (2 * t))) for v in V]
    z = phase**(2 * N)
    full = np.log(np.abs((1 - up * down * z)**2
                         / ((1 - up**2 * z) * (1 - down**2 * z))))
    single = ((up - down)**2 * z).real
    scale = -charge / (2 * np.pi * a**2) * 1e6
    return np.array([scale * (zone_weight @ (g @ weight))
                     for g in (full, single)])


# ---------- 4. Stationary-phase law
def spanning_q(kx, ky):
    c = -(E_F + 2 * tp * (np.cos(kx * a) + np.cos(ky * a))) / (2 * t)
    return 2 * np.arccos(c) / d


points = []
for name, X, Y, copies in (("centre", 0, 0, 1), ("edge", np.pi, 0, 2),
                           ("corner", np.pi, np.pi, 1)):
    kx, ky = X / a, Y / a
    q = spanning_q(kx, ky)
    kappa = q * d / 2
    hess = [-2 * tp * a**2 * np.cos(s) / (t * d * np.sin(kappa))
            for s in (X, Y)]
    h = 1e-3 / a
    numeric = [(spanning_q(kx + h, ky) + spanning_q(kx - h, ky) - 2 * q) / h**2,
               (spanning_q(kx, ky + h) + spanning_q(kx, ky - h) - 2 * q) / h**2]
    assert np.allclose(hess, numeric, rtol=1e-4, atol=0)
    r = []
    for v in V_MAGNET:
        km = np.arccos(np.cos(kappa) + v / (2 * t))
        r.append(np.sin((kappa - km) / 2) / np.sin((kappa + km) / 2))
    folded = abs(q - 2 * np.pi / d * np.round(q * d / (2 * np.pi)))
    points.append(dict(name=name, copies=copies, q=q, hess=hess, r=r,
                       dr=(r[0] - r[1]) / 2, sigma=int(np.sum(np.sign(hess))),
                       v=2 * t * charge * d * np.sin(kappa) / hbar,
                       bare=2 * np.pi / q, period=2 * np.pi / folded))


def thermal_factor(p, N, T):
    X = 2 * np.pi * k_boltzmann * T * N * d / (hbar * p["v"])
    return X / np.sinh(X) if T > 0 else 1.0


def strength(p, N):
    """Oscillation amplitude at T = 0, in microjoule per m^2."""
    return (1e6 * p["copies"] * hbar * p["v"] * p["dr"]**2
            / (2 * np.pi**2 * (N * d)**2 * np.sqrt(abs(np.prod(p["hess"])))))


def asymptotic(N, T=0.0):
    return sum(-strength(p, N) * thermal_factor(p, N, T)
               * np.cos(np.pi * p["sigma"] / 4 + p["q"] * N * d)
               for p in points)


def mismatch(reference, trial):
    return np.linalg.norm(reference - trial) / np.linalg.norm(reference)


# Convergence of the integration, relative to the oscillation amplitude.
# The law is compared at the per-cent level, so 1e-5 is ample.
integration_error = 0.0
for N in (10, 40, 160):
    change = np.max(np.abs(coupling(N) - coupling(N, refine=2)))
    integration_error = max(integration_error,
                            change / sum(strength(p, N) for p in points))
assert integration_error < 1e-5, integration_error

N_scan = np.arange(40, 104)
J_scan = np.array([coupling(N) for N in N_scan])
N_early, N_late = np.arange(40, 52), np.arange(160, 172)
J_late = np.array([coupling(N)[1] for N in N_late])
error_early = mismatch(J_scan[:12, 1], asymptotic(N_early))
error_late = mismatch(J_late, asymptotic(N_late))
multiple = mismatch(J_scan[:, 0], J_scan[:, 1])
assert error_late < 0.1 and error_early / error_late > 2.2
assert multiple < 0.05

T_warm = 150.0
J_warm = np.array([coupling(N, T=T_warm)[1] for N in N_early])
error_warm = mismatch(J_warm, asymptotic(N_early, T_warm))
error_cold_law = mismatch(J_warm, asymptotic(N_early))
assert error_warm < 0.3 and error_warm < 0.5 * error_cold_law


# ---------- 5. Periods read from the spectrum of the integrated coupling
def spectral_periods(J):
    freq = np.arange(0.05, 0.5, 0.0005)
    signal = J * N_scan**2 * np.hanning(len(N_scan))
    power = np.abs(np.exp(-2j * np.pi * np.outer(freq, N_scan)) @ signal)
    peak = np.where((power[1:-1] > power[:-2])
                    & (power[1:-1] > power[2:]))[0] + 1
    best = peak[np.argsort(power[peak])[-3:]]
    return 1 / np.sort(freq[best])


predicted = np.sort([p["period"] / d for p in points])[::-1]
V_OTHER = (0.2, -0.4)
found = spectral_periods(J_scan[:, 0])
found_other = spectral_periods(
    np.array([coupling(N, V=V_OTHER)[0] for N in N_scan]))
for result in (found, found_other):
    assert np.max(np.abs(1 / result - 1 / predicted)) < 0.003

# ---------- Printed results
print(f"hopping normal, in-plane: {t:.1f}, {tp:.1f} eV; E_F: {E_F:.1f} eV")
print(f"plane spacing d, in-plane a: {d*1e9:.1f}, {a*1e9:.1f} nm")
print(f"magnet potentials up, down: {V_MAGNET[0]:.1f}, {V_MAGNET[1]:.1f} eV")
print("Finite stack, 7 spacer planes: Omega(theta)-Omega(0)")
for angle, direct, formula in stack_rows:
    print(f" theta {angle:.0f} deg: diagonalized {direct:.9f} eV,"
          f" reflection {formula:.9f} eV")
print(f"cosine-law departure, 24-29 planes: {100*cosine_error:.2f} % of max J")
print(f"skew band, sine between end velocities: stationary"
      f" {abs(sine_stationary):.1e}, elsewhere {abs(sine_elsewhere):.3f}")
print(f"integration error / oscillation amplitude: {integration_error:.1e}")
for p in points:
    print(f"{p['name']}: copies {p['copies']}, sigma {p['sigma']},"
          f" q {p['q']*1e-9:.3f} nm^-1, v {p['v']*1e-5:.3f}e5 m/s")
    print(f"  Hessian {p['hess'][0]*1e9:.4f}, {p['hess'][1]*1e9:.4f} nm")
    print(f"  r_up {p['r'][0]:.4f}, r_down {p['r'][1]:.4f}, dr {p['dr']:.4f}")
    print(f"  bare period {p['bare']/d:.3f} planes, observed"
          f" {p['period']/d:.3f} planes = {p['period']*1e9:.3f} nm")
    print(f"  amplitude at 40 planes {strength(p, 40):.4f} uJ/m^2,"
          f" thermal factor at {T_warm:.0f} K {thermal_factor(p, 40, T_warm):.3f}")
print("periods from spectrum (planes):", np.round(found, 3))
print("same, magnet potentials 0.2, -0.4 eV:", np.round(found_other, 3))
print("J in uJ/m^2: planes, all round trips, one round trip, asymptotic")
for N in (10, 20, 40, 80, 160):
    full, single = coupling(N)
    print(f" {N:4d} {full:10.5f} {single:10.5f} {asymptotic(N):10.5f}")
print(f"asymptotic-law error, 40-51 planes: {100*error_early:.1f} %")
print(f"asymptotic-law error, 160-171 planes: {100*error_late:.1f} %")
print(f"effect of further round trips, 40-103 planes: {100*multiple:.2f} %")
print(f"error at {T_warm:.0f} K, 40-51 planes: with thermal factor"
      f" {100*error_warm:.1f} %, without {100*error_cold_law:.1f} %")
print("every check passed")
```

Running it gives:

```
hopping normal, in-plane: 1.0, 0.2 eV; E_F: 0.6 eV
plane spacing d, in-plane a: 0.2, 0.3 nm
magnet potentials up, down: -0.2, 0.4 eV
Finite stack, 7 spacer planes: Omega(theta)-Omega(0)
 theta 60 deg: diagonalized -0.007808786 eV, reflection -0.007808786 eV
 theta 180 deg: diagonalized -0.028171558 eV, reflection -0.028171558 eV
cosine-law departure, 24-29 planes: 0.40 % of max J
skew band, sine between end velocities: stationary 6.1e-09, elsewhere 0.247
integration error / oscillation amplitude: 1.5e-07
centre: copies 1, sigma -2, q 23.462 nm^-1, v 4.340e5 m/s
  Hessian -0.2521, -0.2521 nm
  r_up -0.1151, r_down 0.1577, dr -0.1364
  bare period 1.339 planes, observed 3.950 planes = 0.790 nm
  amplitude at 40 planes 2.6744 uJ/m^2, thermal factor at 150 K 0.473
edge: copies 2, sigma 0, q 18.755 nm^-1, v 5.797e5 m/s
  Hessian 0.1887, -0.1887 nm
  r_up -0.0570, r_down 0.1042, dr -0.0806
  bare period 1.675 planes, observed 2.481 planes = 0.496 nm
  amplitude at 40 planes 3.3328 uJ/m^2, thermal factor at 150 K 0.642
corner: copies 1, sigma 2, q 14.706 nm^-1, v 6.047e5 m/s
  Hessian 0.1809, 0.1809 nm
  r_up -0.0501, r_down 0.1042, dr -0.0772
  bare period 2.136 planes, observed 2.136 planes = 0.427 nm
  amplitude at 40 planes 1.6615 uJ/m^2, thermal factor at 150 K 0.663
periods from spectrum (planes): [3.953 2.481 2.137]
same, magnet potentials 0.2, -0.4 eV: [3.945 2.481 2.137]
J in uJ/m^2: planes, all round trips, one round trip, asymptotic
   10  -76.46128  -76.45926  -85.01003
   20   -4.20362   -4.20047   -3.16193
   40   -2.26142   -2.26220   -2.14372
   80    0.74469    0.74457    0.75177
  160    0.13713    0.13722    0.13538
asymptotic-law error, 40-51 planes: 2.4 %
asymptotic-law error, 160-171 planes: 0.7 %
effect of further round trips, 40-103 planes: 0.03 %
error at 150 K, 40-51 planes: with thermal factor 2.8 %, without 79.9 %
every check passed
```
